**Unique Gaussian range and straggle from two deep-side junctions**

For a known dose $Q$ and backgrounds $N_1>N_2$, junction depths $x_1<x_2$ beyond the peak determine the range $R$ and straggle $\sigma$ through $\sigma(u_2-u_1)=x_2-x_1$ and $R=x_1-\sigma u_1$, where $u_i=\sqrt{2\ln[Q/(\sqrt{2\pi}\,\sigma N_i)]}$. The program generates 60 random Gaussian profiles, finds their junctions by root search and asserts that the inversion recovers both parameters; the worst error is $1.3\times10^{-10}$ nm. A scan of an equation that does not presuppose the side of $x_1$ asserts that each data set has two Gaussian solutions, just one of them with $x_1$ on the deep side. Finite differences test the slope and the sensitivities to depth and dose, and actual iterates test the convergence factor. The worked example gives $R=297.6$ nm and $\sigma=71.3$ nm, besides a false solution with $R=460.6$ nm and $\sigma=11.5$ nm. The program also sizes the effects of a skewed Pearson profile, channelling, electrical junction shifts, anneal broadening and measurement errors. Among the trial profile distortions and junction shifts, the Pearson profile, with skewness $-0.8$ and kurtosis 4.3, has the largest effect: it biases the inferred straggle by $-29.8$ nm. This shift belongs to the combination of skewness and kurtosis, not to skewness alone.

## Numerical verification

```python
"""Range R and straggle s of a Gaussian implant from two deep-side junctions.

Result under test: for known dose Q and backgrounds N1 > N2, the junction
depths x1 < x2 (both deeper than R) fix s uniquely through
    s*(u2 - u1) = x2 - x1,   u_i = sqrt(2 ln(Q/(sqrt(2 pi) s N_i))),
and R = x1 - s*u1, provided x2 - x1 < s_max*sqrt(2 ln(N1/N2)) with
s_max = Q/(sqrt(2 pi) N1).
Units: depths in nm, dose in cm^-2, concentrations in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ndtr

NM_TO_CM = 1e-7
ROOT_2PI = np.sqrt(2 * np.pi)


def gaussian(x, R, s, Q):
    return Q / (ROOT_2PI * s * NM_TO_CM) * np.exp(-0.5 * ((x - R) / s) ** 2)


def reduced_depth(s, N, Q):
    log_ratio = np.log(Q / (ROOT_2PI * s * NM_TO_CM * N))
    return np.sqrt(np.maximum(0.0, 2 * log_ratio))


def separation(s, Q, N1, N2):
    return s * (reduced_depth(s, N2, Q) - reduced_depth(s, N1, Q))


def bracket(d, Q, N1, N2):
    return (d / np.sqrt(2 * np.log(N1 / N2)),
            Q / (ROOT_2PI * N1) / NM_TO_CM)


def invert(x1, x2, Q, N1, N2):
    d = x2 - x1
    low, high = bracket(d, Q, N1, N2)
    assert 0 < low < high, "no deep-side Gaussian fits these data"
    s = brentq(lambda t: separation(t, Q, N1, N2) - d, low, high,
               xtol=1e-11, rtol=1e-13)
    return x1 - s * reduced_depth(s, N1, Q), s


def deep_crossing(profile, N, start, stop):
    return brentq(lambda x: np.log(profile(x) / N), start, stop, xtol=1e-10)


def branch_free(s, d, Q, N1, N2):
    """Zero for every Gaussian through both points, whatever side x1 is on."""
    x1_minus_R = s**2 * np.log(N1 / N2) / d - d / 2
    return (np.log(Q / (ROOT_2PI * s * NM_TO_CM * N1))
            - x1_minus_R**2 / (2 * s**2))


def all_solutions(d, Q, N1, N2):
    low, high = bracket(d, Q, N1, N2)
    grid = np.geomspace(low / 30, 1.5 * max(low, high), 20001)
    values = branch_free(grid, d, Q, N1, N2)
    hits = np.where(values[:-1] * values[1:] < 0)[0]
    roots = [brentq(branch_free, grid[i], grid[i + 1], args=(d, Q, N1, N2),
                    xtol=1e-11) for i in hits]
    return [(s, s**2 * np.log(N1 / N2) / d - d / 2) for s in roots]


# Random known profiles: junctions by root search, then recovery and counting
rng = np.random.default_rng(7)
n_trials = 60
worst_recovery = 0.0
for _ in range(n_trials):
    R0 = rng.uniform(100, 600)
    s0 = rng.uniform(0.08, 0.3) * R0
    Q0 = 10 ** rng.uniform(13, 15)
    Na = gaussian(R0, R0, s0, Q0) * 10 ** (-rng.uniform(0.05, 2))
    Nb = Na * 10 ** (-rng.uniform(0.3, 2))
    xa, xb = [deep_crossing(lambda x: gaussian(x, R0, s0, Q0), N,
                            R0, R0 + 8 * s0) for N in (Na, Nb)]
    Rr, sr = invert(xa, xb, Q0, Na, Nb)
    worst_recovery = max(worst_recovery, abs(Rr - R0), abs(sr - s0))
    found = all_solutions(xb - xa, Q0, Na, Nb)
    assert len(found) == 2
    assert sum(offset > 0 for _, offset in found) == 1
assert worst_recovery < 1e-5

# Worked example
Q, N1, N2, x1, x2 = 1e14, 1e18, 1e17, 430.0, 500.0
d = x2 - x1
s_low, s_max = bracket(d, Q, N1, N2)
d_max = s_max * np.sqrt(2 * np.log(N1 / N2))
R, s = invert(x1, x2, Q, N1, N2)
u1, u2 = reduced_depth(s, N1, Q), reduced_depth(s, N2, Q)
for depth, N in ((x1, N1), (x2, N2)):
    assert abs(gaussian(depth, R, s, Q) / N - 1) < 1e-8
assert R > 3 * s

# Slope formula, monotonic growth and limits of the separation function
slope = (u2 - u1) * (1 + 1 / (u1 * u2))
for t in np.linspace(0.01, 0.98, 60) * s_max:
    a, b = reduced_depth(t, N1, Q), reduced_depth(t, N2, Q)
    h = 1e-5 * t
    numeric = (separation(t + h, Q, N1, N2)
               - separation(t - h, Q, N1, N2)) / (2 * h)
    assert numeric > 0
    assert abs(numeric / ((b - a) * (1 + 1 / (a * b))) - 1) < 1e-5
    shallow_sum = [v * (reduced_depth(v, N1, Q) + reduced_depth(v, N2, Q))
                   for v in (t - h, t + h)]
    numeric = (shallow_sum[1] - shallow_sum[0]) / (2 * h)
    assert abs(numeric - (a + b) * (1 - 1 / (a * b))) < 1e-4
assert separation(1e-6 * s_max, Q, N1, N2) < 1e-5 * d_max
assert abs(separation(s_max * (1 - 1e-12), Q, N1, N2) / d_max - 1) < 1e-5

# Beyond the limiting separation, only shallow-side solutions remain
beyond = all_solutions(1.05 * d_max, Q, N1, N2)
assert len(beyond) == 2 and all(offset < 0 for _, offset in beyond)

# The false solution, with x1 on the shallow side
s_false, offset_false = [p for p in all_solutions(d, Q, N1, N2) if p[1] < 0][0]
R_false = x1 - offset_false
for depth, N in ((x1, N1), (x2, N2)):
    assert abs(gaussian(depth, R_false, s_false, Q) / N - 1) < 1e-7

# Hand iteration and its error factor
iterates = [100.0]
for _ in range(7):
    t = iterates[-1]
    iterates.append(d / (reduced_depth(t, N2, Q) - reduced_depth(t, N1, Q)))
factor = -1 / (u1 * u2)
observed_factor = (iterates[6] - s) / (iterates[5] - s)
assert abs(observed_factor - factor) < 1e-3

# Sensitivities against repeated inversion
dR_dx2 = -(u1 - 1 / u1) / slope
dR_dx1 = 1 - dR_dx2
dlns_dlnQ = 1 / (1 + u1 * u2)
dR_dlnQ = -s * (u1 + u2) / (1 + u1 * u2)


def central(plus, minus, step):
    return (np.array(plus) - np.array(minus)) / (2 * step)


h = 0.01
by_x1 = central(invert(x1 + h, x2, Q, N1, N2),
                invert(x1 - h, x2, Q, N1, N2), h)
by_x2 = central(invert(x1, x2 + h, Q, N1, N2),
                invert(x1, x2 - h, Q, N1, N2), h)
h = 1e-4
by_lnQ = central(invert(x1, x2, Q * np.exp(h), N1, N2),
                 invert(x1, x2, Q * np.exp(-h), N1, N2), h)
assert np.allclose(by_x1, [dR_dx1, -1 / slope], rtol=1e-5, atol=1e-6)
assert np.allclose(by_x2, [dR_dx2, 1 / slope], rtol=1e-5, atol=1e-6)
assert np.allclose(by_lnQ, [dR_dlnQ, s * dlns_dlnQ], rtol=1e-5, atol=1e-5)

# Neglected effect: skewed Pearson IV profile with the same mean and straggle
skewness, kurtosis = -0.8, 4.3
A = 10 * kurtosis - 12 * skewness**2 - 18
b1 = -skewness * (kurtosis + 3) / A
b0 = -(4 * kurtosis - 3 * skewness**2) / A
b2 = -(2 * kurtosis - 3 * skewness**2 - 6) / A
assert b1**2 < 4 * b0 * b2
z = np.linspace(-25, 25, 50001)
log_shape = cumulative_trapezoid((z - b1) / (b0 + b1 * z + b2 * z**2), z,
                                 initial=0)
shape = np.exp(log_shape - log_shape.max())
shape /= trapezoid(shape, z)
moments = [trapezoid(z**k * shape, z) for k in (1, 2, 3, 4)]
assert np.allclose(moments, [0, 1, skewness, kurtosis], atol=1e-3)


def pearson(x):
    return Q / (s * NM_TO_CM) * np.interp((x - R) / s, z, shape)


pearson_depths = [deep_crossing(pearson, N, R + b1 * s, R + 8 * s)
                  for N in (N1, N2)]
pearson_fit = invert(*pearson_depths, Q, N1, N2)

# Neglected effect: part of the dose in an exponential channelling tail
tail_fraction, tail_length = 0.05, 50.0


def channelled(x):
    tail = tail_fraction * Q / (tail_length * NM_TO_CM)
    return ((1 - tail_fraction) * gaussian(x, R, s, Q)
            + tail * np.exp(-(x - R) / tail_length))


tail_depths = [deep_crossing(channelled, N, R, R + 12 * s) for N in (N1, N2)]
tail_fit = invert(*tail_depths, Q, N1, N2)

# Neglected effect: electrical junction (n = p) is not the metallurgical one
temperature, n_i, eps_r = 300.0, 1e10, 11.7
thermal_voltage = const.k * temperature / const.e


def electrical_junction(N_background, spacing):
    x = np.arange(0, 1500 + spacing / 2, spacing)
    net_donors = (N_background - gaussian(x, R, s, Q)) / n_i
    strength = (const.e * n_i * 1e6 * 1e-18
                / (eps_r * const.epsilon_0 * thermal_voltage))
    v = np.arcsinh(net_donors / 2)
    for _ in range(500):
        residual = ((v[:-2] - 2 * v[1:-1] + v[2:]) / spacing**2
                    - strength * (2 * np.sinh(v[1:-1]) - net_donors[1:-1]))
        bands = np.full((3, len(x) - 2), 1 / spacing**2)
        bands[1] = -2 / spacing**2 - 2 * strength * np.cosh(v[1:-1])
        step = solve_banded((1, 1), bands, -residual)
        v[1:-1] += np.clip(step, -2, 2)
        if np.max(np.abs(step)) < 1e-8:
            break
    else:
        raise AssertionError("Poisson-Boltzmann iteration did not converge")
    i = np.where((v[:-1] < 0) & (v[1:] >= 0))[0][-1]
    return x[i] - v[i] * spacing / (v[i + 1] - v[i])


electrical_depths = [electrical_junction(N, 0.5) for N in (N1, N2)]
for N, fine in zip((N1, N2), electrical_depths):
    assert abs(electrical_junction(N, 1.0) - fine) < 0.1
electrical_fit = invert(*electrical_depths, Q, N1, N2)

# Neglected effect: anneal broadening adds 2Dt to the implanted variance
diffusivity, anneal_time = 1.5e-14, 10.0
length_normal = np.sqrt(2 * diffusivity * anneal_time) / NM_TO_CM
length_enhanced = 30.0
s_before_normal = np.sqrt(s**2 - length_normal**2)
s_before_enhanced = np.sqrt(s**2 - length_enhanced**2)
for depth in (x1, x2):
    spread = quad(lambda y: gaussian(y, R, s_before_enhanced, Q)
                  * np.exp(-0.5 * ((depth - y) / length_enhanced) ** 2)
                  / (ROOT_2PI * length_enhanced), R - 8 * s, R + 10 * s,
                  points=[R, depth], epsrel=1e-9)[0]
    assert abs(spread / gaussian(depth, R, s, Q) - 1) < 1e-6

# Measurement errors
depth_error, dose_error, background_error = 5.0, 0.05, 0.10
R_depth_error = depth_error * np.hypot(dR_dx1, dR_dx2)
s_depth_error = depth_error * np.sqrt(2) / slope
dose_fit = invert(x1, x2, Q * (1 + dose_error), N1, N2)
background_fit = invert(x1, x2, Q, N1 * (1 + background_error), N2)


def show_shift(label, fit):
    print(f"{label}: R {fit[0] - R:+.1f} nm, straggle {fit[1] - s:+.1f} nm")


print(f"random profiles recovered: {n_trials}, "
      f"worst error {worst_recovery:.1e} nm")
print(f"dose Q = {Q:.1e} cm^-2")
print(f"backgrounds N1 = {N1:.1e}, N2 = {N2:.1e} cm^-3")
print(f"junction depths x1 = {x1:.0f}, x2 = {x2:.0f} nm; d = {d:.0f} nm")
print(f"ln(N1/N2) = {np.log(N1 / N2):.4f}")
print(f"bracket for straggle: {s_low:.2f} to {s_max:.2f} nm")
print(f"largest allowed separation d_max = {d_max:.1f} nm")
print("iterates (nm): " + ", ".join(f"{t:.3f}" for t in iterates[:6]))
print(f"iteration error factor: formula {factor:.4f}, "
      f"observed {observed_factor:.4f}")
print(f"straggle = {s:.3f} nm = {s * 1e-3:.5f} um")
print(f"range R = {R:.3f} nm = {R * 1e-3:.5f} um")
print(f"u1 = {u1:.4f}, u2 = {u2:.4f}, u1*u2 = {u1 * u2:.4f}")
print(f"slope f' = {slope:.4f}")
print(f"peak concentration = {gaussian(R, R, s, Q):.3e} cm^-3")
print(f"R/straggle = {R / s:.3f}")
print(f"shallow junctions of this profile: N1 {2 * R - x1:.1f} nm, "
      f"N2 {2 * R - x2:.1f} nm")
print(f"false solution: R = {R_false:.2f} nm, straggle = {s_false:.2f} nm")
print(f"dR/dx1 = {dR_dx1:.4f}, dR/dx2 = {dR_dx2:.4f}")
print(f"ds/dx1 = {-1 / slope:.4f}, ds/dx2 = {1 / slope:.4f}")
print(f"dln(s)/dln(Q) = {dlns_dlnQ:.4f}, dR/dln(Q) = {dR_dlnQ:.2f} nm")
print(f"independent depth errors of {depth_error:.0f} nm: "
      f"R {R_depth_error:.1f} nm, straggle {s_depth_error:.1f} nm (rms)")
show_shift(f"assumed dose raised {100 * dose_error:.0f} %", dose_fit)
show_shift(f"assumed N1 raised {100 * background_error:.0f} %",
           background_fit)
print(f"Pearson trial: skewness {skewness}, kurtosis {kurtosis}")
print(f"Pearson junctions: {pearson_depths[0]:.1f}, "
      f"{pearson_depths[1]:.1f} nm")
show_shift("bias from skewed profile", pearson_fit)
print(f"channelling trial: {100 * tail_fraction:.0f} % of dose, "
      f"decay length {tail_length:.0f} nm")
print(f"channelled junctions: {tail_depths[0]:.1f}, {tail_depths[1]:.1f} nm")
show_shift("bias from channelling tail", tail_fit)
print(f"electrical model: T = {temperature:.0f} K, n_i = {n_i:.0e} cm^-3, "
      f"eps_r = {eps_r}")
print(f"electrical junctions: {electrical_depths[0]:.1f}, "
      f"{electrical_depths[1]:.1f} nm")
show_shift("bias from electrical junctions", electrical_fit)
print(f"anneal trial: D = {diffusivity:.1e} cm^2/s for {anneal_time:.0f} s, "
      f"sqrt(2Dt) = {length_normal:.2f} nm")
print(f"implanted straggle before that anneal = {s_before_normal:.2f} nm")
print(f"enhanced diffusion trial: sqrt(2Dt) = {length_enhanced:.0f} nm, "
      f"implanted straggle = {s_before_enhanced:.2f} nm")
print(f"Gaussian fraction above the surface = {ndtr(-R / s):.2e}")
print(f"Pearson fraction above the surface = "
      f"{trapezoid(np.where(z < -R / s, shape, 0), z):.2e}")
print("done: every assertion held")
```

Output:

```
random profiles recovered: 60, worst error 1.3e-10 nm
dose Q = 1.0e+14 cm^-2
backgrounds N1 = 1.0e+18, N2 = 1.0e+17 cm^-3
junction depths x1 = 430, x2 = 500 nm; d = 70 nm
ln(N1/N2) = 2.3026
bracket for straggle: 32.62 to 398.94 nm
largest allowed separation d_max = 856.1 nm
iterates (nm): 100.000, 66.558, 72.258, 71.151, 71.361, 71.321
iteration error factor: formula -0.1900, observed -0.1900
straggle = 71.327 nm = 0.07133 um
range R = 297.648 nm = 0.29765 um
u1 = 1.8556, u2 = 2.8369, u1*u2 = 5.2641
slope f' = 1.1678
peak concentration = 5.593e+18 cm^-3
R/straggle = 4.173
shallow junctions of this profile: N1 165.3 nm, N2 95.3 nm
false solution: R = 460.64 nm, straggle = 11.51 nm
dR/dx1 = 2.1274, dR/dx2 = -1.1274
ds/dx1 = -0.8563, ds/dx2 = 0.8563
dln(s)/dln(Q) = 0.1596, dR/dln(Q) = -53.43 nm
independent depth errors of 5 nm: R 12.0 nm, straggle 6.1 nm (rms)
assumed dose raised 5 %: R -2.6 nm, straggle +0.6 nm
assumed N1 raised 10 %: R +7.5 nm, straggle -3.0 nm
Pearson trial: skewness -0.8, kurtosis 4.3
Pearson junctions: 419.1, 456.3 nm
bias from skewed profile: R +33.2 nm, straggle -29.8 nm
channelling trial: 5 % of dose, decay length 50 nm
channelled junctions: 430.8, 503.2 nm
bias from channelling tail: R -1.9 nm, straggle +2.0 nm
electrical model: T = 300 K, n_i = 1e+10 cm^-3, eps_r = 11.7
electrical junctions: 431.9, 512.3 nm
bias from electrical junctions: R -9.3 nm, straggle +8.8 nm
anneal trial: D = 1.5e-14 cm^2/s for 10 s, sqrt(2Dt) = 5.48 nm
implanted straggle before that anneal = 71.12 nm
enhanced diffusion trial: sqrt(2Dt) = 30 nm, implanted straggle = 64.71 nm
Gaussian fraction above the surface = 1.50e-05
Pearson fraction above the surface = 1.49e-03
done: every assertion held
```
